# Hole-barrier lowering at a metal contact to strained silicon-germanium: verification in Python

```python
# Result under test: with a fixed absolute metal Fermi level, the hole barrier
# phi = E_F - E_v of a metal/strained Si(1-x)Ge(x) contact falls by 0.74*x eV,
# i.e. by 0.296 eV (0.30 eV rounded) at x = 0.4.
# phi: hole barrier (eV); N: acceptor density (cm^-3); mass: hole mass / m_e;
# zeta: hole Fermi energy inside the valence band (eV); W: depletion width (nm);
# E00: tunnelling energy (eV); rho: contact resistivity (ohm cm^2).
# Energies of holes are counted upward from the Fermi level unless stated.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, factorial, gamma

q, hbar, h, me = sc.e, sc.hbar, sc.h, sc.m_e
kB = sc.k / q                                  # eV/K
slope, x_ge, phi_si = 0.74, 0.4, 0.50
N_heavy, N_light, mass, eps_r, temp = 1e20, 1e15, 0.3, 13.0, 300.0
eps = eps_r * sc.epsilon_0
rise = slope * x_ge
phi_ge = phi_si - rise


def width_nm(bending, N):
    return 1e9 * np.sqrt(2 * eps * bending / (q * N * 1e6))


def tunnel_energy(N, m):
    return 0.5 * hbar * np.sqrt(N * 1e6 / (m * me * eps))   # in eV


def wkb_exponent(r, bending, N, m):
    s = np.sqrt(1 - r)
    return bending / tunnel_energy(N, m) * (s - r * np.arctanh(s))


def resistivity(phi, N, T=temp, m=mass, zeta=0.0):
    bending = phi + zeta
    below = np.linspace(-zeta, phi, 20001)
    r = np.clip((below + zeta) / bending, 1e-12, 1.0)
    part = trapezoid(np.exp(-wkb_exponent(r, bending, N, m))
                     * expit(-below / (kB * T)), below)
    above = np.linspace(phi, phi + 30 * kB * T, 6001)
    part += trapezoid(expit(-above / (kB * T)), above)
    conductance = 4 * np.pi * q**2 * m * me / h**3 * part * q
    return 1e4 / conductance


# WKB exponent: closed form against quadrature over the actual barrier
for r in (0.05, 0.4, 0.8):
    W = width_nm(phi_si, N_heavy) * 1e-9
    integral = quad(lambda y: np.sqrt(max(0.0, (1 - y)**2 - r)),
                    0, 1 - np.sqrt(r))[0]
    integral *= 2 * W * np.sqrt(2 * mass * me * q * phi_si) / hbar
    assert abs(integral / wkb_exponent(r, phi_si, N_heavy, mass) - 1) < 1e-5

# Thermionic formula, and the factor by which WKB tunnelling just below the
# sharp barrier top raises the conductance at light doping
richardson = 4 * np.pi * q * mass * me * sc.k**2 / h**3


def thermionic_rho(phi):
    return 1e4 * kB / (richardson * temp) * np.exp(phi / (kB * temp))


def top_factor(phi, N):
    depth = phi * (1.5 * tunnel_energy(N, mass) / phi)**(2 / 3)
    n = np.arange(8)
    return 1 + np.sum(2 / 3 * gamma(2 * (n + 1) / 3)
                      * (depth / (kB * temp))**(n + 1) / factorial(n))


light = [resistivity(p, N_light) for p in (phi_si, phi_ge)]
for p, value in zip((phi_si, phi_ge), light):
    # 1e9 cm^-3 is a mathematical limit, not a practical doping
    assert abs(resistivity(p, 1e9) / thermionic_rho(p) - 1) < 0.02
    assert abs(value * top_factor(p, N_light) / thermionic_rho(p) - 1) < 0.005


# Barrier as an Arrhenius measurement would read it
def arrhenius_barrier(phi):
    T1, T2 = 290.0, 310.0
    logs = [np.log(resistivity(phi, N_light, T) * T) for T in (T1, T2)]
    return (logs[0] - logs[1]) / (1 / (kB * T1) - 1 / (kB * T2))


read_si, read_ge = arrhenius_barrier(phi_si), arrhenius_barrier(phi_ge)
assert abs(read_si - read_ge - slope * x_ge) < 0.002

# Interface states: minimize charge-transfer energy, valence edge of Si at 0 eV
density, gap_nm, neutral = 1e18, 0.5, 0.45     # eV^-1 m^-2, nm, eV
dipole_gain = q * density * gap_nm * 1e-9 / sc.epsilon_0
S = 1 / (1 + dipole_gain)
metal_level = neutral + (phi_si - neutral) / S


def pinned_barrier(edge, neutral_level):
    def energy(u):
        return u * (neutral_level - metal_level) + (1 + dipole_gain) * u**2 / 2
    u = minimize_scalar(energy, bracket=(-1, 1), tol=1e-10).x
    return metal_level - edge - dipole_gain * u


pinned_lowering = {}
for c in (0.0, 0.5, 1.0):
    pinned_lowering[c] = (pinned_barrier(0, neutral)
                          - pinned_barrier(rise, neutral + c * rise))
    assert abs(pinned_lowering[c] - rise * (1 - (1 - S) * c)) < 1e-5
assert abs(pinned_barrier(0, neutral) - phi_si) < 1e-5


# Fermi energy of one parabolic hole band
def hole_density(zeta):
    pref = (2 * mass * me * q / hbar**2)**1.5 / (2 * np.pi**2)
    top = max(zeta, 0) + 40 * kB * temp
    return 1e-6 * pref * quad(lambda e: np.sqrt(e)
                              * expit((zeta - e) / (kB * temp)), 0, top,
                              points=[max(zeta, 1e-3)], limit=200)[0]


zeta = brentq(lambda z: hole_density(z) / N_heavy - 1, 0.0, 1.0)
cold = hbar**2 * (3 * np.pi**2 * N_heavy * 1e6)**(2 / 3) / (2 * mass * me * q)
assert abs(zeta / cold - 1) < 0.03

# Heavy doping and its variants: pairs (silicon, alloy)
heavy = [resistivity(p, N_heavy) for p in (phi_si, phi_ge)]
degenerate = [resistivity(p, N_heavy, zeta=zeta) for p in (phi_si, phi_ge)]
lighter = [resistivity(p, N_heavy, m=0.2) for p in (phi_si, phi_ge)]
hot = [resistivity(p, N_heavy, T=400.0) for p in (phi_si, phi_ge)]
thermal_factor = np.exp(rise / (kB * temp))
assert heavy[0] / heavy[1] < 0.01 * thermal_factor

# Wave solution at the Fermi energy, model metal: band depth 5 eV, mass 1
unit = hbar**2 / (2 * me * q) * 1e18           # eV nm^2
metal_depth = 5.0


def wave_transmission(phi, slices):
    bending = phi + zeta
    W = width_nm(bending, N_heavy)
    k_semi, k_metal = np.sqrt(mass * zeta / unit), np.sqrt(metal_depth / unit)
    psi, slope_psi, step = 1.0 + 0j, 1j * k_semi, W / slices
    for j in range(slices - 1, -1, -1):
        barrier = bending * (1 - (j + 0.5) / slices)**2
        k = np.sqrt(complex(mass * (zeta - barrier) / unit))
        co, si = np.cos(k * step), np.sin(k * step)
        psi, slope_psi = psi * co - slope_psi * si / k, slope_psi * co + k * psi * si
    match = slope_psi / (mass * 1j * k_metal)
    incoming, reflected = (psi + match) / 2, (psi - match) / 2
    trans = k_semi / mass / k_metal / abs(incoming)**2
    assert abs(trans + abs(reflected / incoming)**2 - 1) < 1e-8
    return trans


wave = [wave_transmission(p, 800) for p in (phi_si, phi_ge)]
for p, value in zip((phi_si, phi_ge), wave):
    assert abs(wave_transmission(p, 1600) / value - 1) < 1e-3
wkb = [np.exp(-wkb_exponent(zeta / (p + zeta), p + zeta, N_heavy, mass))
       for p in (phi_si, phi_ge)]


# Image force: maximum of depletion barrier plus image potential
def image_top(phi, N):
    W = width_nm(phi, N)
    z = np.linspace(0.01, W, 200001)
    return np.max(phi * (1 - z / W)**2 - q / (16 * np.pi * eps) * 1e9 / z)


field_low = 2 * phi_si / width_nm(phi_si, 1e17) * 1e9
simple_image = np.sqrt(q * field_low / (4 * np.pi * eps))
assert abs((phi_si - image_top(phi_si, 1e17)) / simple_image - 1) < 0.03
tops = [image_top(p, N_heavy) for p in (phi_si, phi_ge)]

# Shear strain: six p-like valence states with spin-orbit coupling
shear_b, elastic_ratio, mismatch, spin_orbit = -2.3, 0.38, 0.042, 0.14
e_par = -mismatch * x_ge
e_perp = -2 * elastic_ratio * e_par
L = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[a, b, c], L[a, c, b] = -1j, 1j
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin_part = spin_orbit / 3 * sum(np.kron(L[a], pauli[a]) for a in range(3))
strain_part = sum(-3 * shear_b * e * (L[a] @ L[a] - 2 / 3 * np.eye(3))
                  for a, e in enumerate((e_par, e_par, e_perp)))
levels = np.linalg.eigvalsh(spin_part + np.kron(strain_part, np.eye(2)))[::-1]
shear_rise = levels[0] - np.linalg.eigvalsh(spin_part)[-1]
assert abs(shear_rise + shear_b * (e_perp - e_par)) < 1e-10


def show(label, value, unit_name="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


show("Valence-edge slope", slope, "eV per unit Ge fraction", ".2f")
show("Germanium fraction", x_ge, "", ".1f")
show("Barrier lowering", rise, "eV")
show("Barrier lowering, two figures", rise, "eV", ".2f")
show("Hole barrier on Si", phi_si, "eV")
show("Hole barrier on SiGe", phi_ge, "eV")
show("Ge fraction where barrier vanishes", phi_si / slope)
show("Temperature", temp, "K", ".0f")
show("Hole mass", mass, "electron masses", ".1f")
show("Relative permittivity", eps_r, "", ".1f")
show("Light doping", N_light, "cm^-3", ".1e")
show("Heavy doping", N_heavy, "cm^-3", ".1e")
show("Arrhenius barrier, Si", read_si, "eV", ".4f")
show("Arrhenius barrier, SiGe", read_ge, "eV", ".4f")
show("Arrhenius lowering", read_si - read_ge, "eV", ".4f")
show("Thermal factor exp(lowering/kT)", thermal_factor, "", ".3e")
print(f"Thermionic-formula rho, Si and SiGe: {thermionic_rho(phi_si):.3e}, "
      f"{thermionic_rho(phi_ge):.3e} ohm cm^2")
print(f"Light-doping tunnelling factor F, Si and SiGe: "
      f"{top_factor(phi_si, N_light):.3f}, {top_factor(phi_ge, N_light):.3f}")
print(f"Light-doping rho, Si and SiGe: {light[0]:.3e}, {light[1]:.3e} ohm cm^2")
show("Light-doping rho ratio Si/SiGe", light[0] / light[1], "", ".3e")
show("Tunnelling energy E00, heavy doping", tunnel_energy(N_heavy, mass), "eV", ".4f")
print(f"Heavy-doping rho, zeta=0, Si and SiGe: {heavy[0]:.2e}, {heavy[1]:.2e} ohm cm^2")
show("Heavy-doping rho ratio Si/SiGe, zeta=0", heavy[0] / heavy[1], "", ".2f")
show("One-band Fermi energy zeta", zeta, "eV")
print(f"Same with zeta, Si and SiGe: {degenerate[0]:.2e}, {degenerate[1]:.2e} ohm cm^2")
show("Ratio with zeta", degenerate[0] / degenerate[1], "", ".2f")
show("Ratio for mass 0.2, zeta=0", lighter[0] / lighter[1], "", ".2f")
show("Ratio at 400 K, zeta=0", hot[0] / hot[1], "", ".2f")
show("Metal band depth in wave model", metal_depth, "eV", ".1f")
print(f"Fermi-energy wave transmission, Si and SiGe: {wave[0]:.4f}, {wave[1]:.4f}")
print(f"Fermi-energy WKB transmission, Si and SiGe: {wkb[0]:.4f}, {wkb[1]:.4f}")
print(f"Transmission gain, wave and WKB: {wave[1]/wave[0]:.2f}, {wkb[1]/wkb[0]:.2f}")
for name, p, top in (("Si", phi_si, tops[0]), ("SiGe", phi_ge, tops[1])):
    W = width_nm(p, N_heavy)
    show(f"Depletion width, zeta=0, {name}", W, "nm", ".2f")
    show(f"Contact field, zeta=0, {name}", 20 * p / W, "MV/cm", ".2f")
    show(f"Barrier top with image force, {name}", top, "eV")
show("Lowering of barrier top with image force", tops[0] - tops[1], "eV")
show("Interface-state density", density * 1e-4, "eV^-1 cm^-2", ".1e")
show("Interface dipole distance (vacuum permittivity)", gap_nm, "nm", ".1f")
show("Pinning parameter S", S)
for c, value in pinned_lowering.items():
    show(f"Pinned lowering, neutrality level follows by c={c:.1f}", value, "eV")
show("Shear deformation potential b (rough)", shear_b, "eV", ".1f")
show("Elastic ratio C12/C11 (rough)", elastic_ratio, "", ".2f")
show("Lattice mismatch Ge/Si (rough)", mismatch)
show("Spin-orbit splitting (rough)", spin_orbit, "eV", ".2f")
print(f"In-plane and normal strain: {e_par:.4f}, {e_perp:.4f}")
show("Valence-edge rise from shear strain alone", shear_rise, "eV")
show("Heavy-light hole splitting", levels[0] - levels[2], "eV")
print("PASS")
```

Output:

```
Valence-edge slope: 0.74 eV per unit Ge fraction
Germanium fraction: 0.4
Barrier lowering: 0.296 eV
Barrier lowering, two figures: 0.30 eV
Hole barrier on Si: 0.500 eV
Hole barrier on SiGe: 0.204 eV
Ge fraction where barrier vanishes: 0.676
Temperature: 300 K
Hole mass: 0.3 electron masses
Relative permittivity: 13.0
Light doping: 1.0e+15 cm^-3
Heavy doping: 1.0e+20 cm^-3
Arrhenius barrier, Si: 0.4955 eV
Arrhenius barrier, SiGe: 0.2007 eV
Arrhenius lowering: 0.2948 eV
Thermal factor exp(lowering/kT): 9.388e+04
Thermionic-formula rho, Si and SiGe: 2.000e+00, 2.130e-05 ohm cm^2
Light-doping tunnelling factor F, Si and SiGe: 1.183, 1.131
Light-doping rho, Si and SiGe: 1.691e+00, 1.884e-05 ohm cm^2
Light-doping rho ratio Si/SiGe: 8.975e+04
Tunnelling energy E00, heavy doping: 0.0940 eV
Heavy-doping rho, zeta=0, Si and SiGe: 8.79e-07, 4.87e-08 ohm cm^2
Heavy-doping rho ratio Si/SiGe, zeta=0: 18.03
One-band Fermi energy zeta: 0.260 eV
Same with zeta, Si and SiGe: 7.53e-08, 6.18e-09 ohm cm^2
Ratio with zeta: 12.18
Ratio for mass 0.2, zeta=0: 10.81
Ratio at 400 K, zeta=0: 15.81
Metal band depth in wave model: 5.0 eV
Fermi-energy wave transmission, Si and SiGe: 0.0518, 0.3228
Fermi-energy WKB transmission, Si and SiGe: 0.0323, 0.3446
Transmission gain, wave and WKB: 6.23, 10.66
Depletion width, zeta=0, Si: 2.68 nm
Contact field, zeta=0, Si: 3.73 MV/cm
Barrier top with image force, Si: 0.302 eV
Depletion width, zeta=0, SiGe: 1.71 nm
Contact field, zeta=0, SiGe: 2.38 MV/cm
Barrier top with image force, SiGe: 0.051 eV
Lowering of barrier top with image force: 0.252 eV
Interface-state density: 1.0e+14 eV^-1 cm^-2
Interface dipole distance (vacuum permittivity): 0.5 nm
Pinning parameter S: 0.100
Pinned lowering, neutrality level follows by c=0.0: 0.296 eV
Pinned lowering, neutrality level follows by c=0.5: 0.163 eV
Pinned lowering, neutrality level follows by c=1.0: 0.029 eV
Shear deformation potential b (rough): -2.3 eV
Elastic ratio C12/C11 (rough): 0.38
Lattice mismatch Ge/Si (rough): 0.042
Spin-orbit splitting (rough): 0.14 eV
In-plane and normal strain: -0.0168, 0.0128
Valence-edge rise from shear strain alone: 0.068 eV
Heavy-light hole splitting: 0.069 eV
PASS
```
